**RPA depolarization shift in a 10 nm GaAs well**

The program tests $\Omega^2=E_{21}^2+2E_{21}CS$ for the lowest intersubband line $\Omega$ of an infinite square well. Here $E_{21}$ is the bare subband spacing, $C=e^2n/(\varepsilon_0\varepsilon)$ with sheet density $n$ and background constant $\varepsilon$, and $S=5L/(9\pi^2)$ with well width $L$. It asserts that finite-difference diagonalization reproduces $E_{21}$ and $S$, and that real-time propagation after a weak kick reproduces the line of the full RPA matrix. The propagation is repeated at a purely mathematical density twenty times higher, where it agrees with the full matrix and differs from the two-subband formula. Further assertions cover the static Hartree and exchange changes of the spacing, the exchange-kernel correction and the finite-barrier levels. The output shows a line at 177.5 meV against a bare spacing of 168.4 meV, a shift of 9.1 meV. It also shows that a 250 meV barrier lowers the spacing to 93 meV and raises the shift to 11.6 meV.

## Verification by program

```python
# Result under test: RPA intersubband line of an infinite square well,
#   line^2 = E21^2 + 2*E21*C*S,  C = e^2 n/(eps0 eps),  S = 5 L/(9 pi^2),
# where E21 is the bare spacing of subbands 1 and 2, n the sheet density,
# L the well width and eps the background dielectric constant.
# The full RPA couples all transitions 1->k through a matrix.
# Internal units: eV, nm, and time in hbar/eV.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
width = 10.0             # nm
density = 0.01           # nm^-2, equal to 1e12 cm^-2
mass = 0.067             # rough GaAs value, in electron masses
eps_inf, eps_static = 10.9, 12.9   # rough GaAs values
phonon_to = 0.033        # eV, rough
barrier = 0.25           # eV, rough AlGaAs barrier
nonparab = 0.6           # 1/eV, rough
temperature = 300.0      # K

kin = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18    # hbar^2/2m, eV nm^2
e2_eps0 = sc.e / sc.epsilon_0 * 1e9                     # e^2/eps0, eV nm
E1 = kin * (pi / width)**2
E21 = 3 * E1
S = 5 * width / (9 * pi**2)
fermi = 2 * pi * kin * density


def coupling(n, eps=eps_inf):
    return e2_eps0 * n / eps


def two_subband_line(spacing, interaction):
    return np.sqrt(spacing**2 + 2 * spacing * interaction)


def full_rpa_line(n, k_max):
    """Lowest RPA mode with all transitions 1->k, k = 2..k_max."""
    k = np.arange(2, k_max + 1)
    gap = (k**2 - 1) * E1
    overlap = np.diag(1.0 / (k - 1)**2 + 1.0 / (k + 1)**2)
    for i in range(len(k) - 2):
        overlap[i, i + 2] = overlap[i + 2, i] = -1.0 / (k[i] + 1)**2
    overlap *= width / (2 * pi**2)
    matrix = np.diag(gap**2)
    matrix = matrix + 2 * np.sqrt(np.outer(gap, gap)) * coupling(n) * overlap
    return np.sqrt(np.linalg.eigvalsh(matrix)[0])


# Grid and sine basis of the infinite well
points, n_basis = 127, 20
h = width / (points + 1)
z = h * np.arange(1, points + 1)
levels = E1 * np.arange(1, n_basis + 1)**2
phi = np.sqrt(2 / width) * np.sin(
    np.outer(np.arange(1, n_basis + 1), pi * z / width))
sheet_kernel = -0.5 * np.abs(z[:, None] - z[None, :]) * h


def exchange_potential(n_volume):
    """Local-density exchange potential with background screening."""
    return -np.cbrt(3 * n_volume / pi) * e2_eps0 / (4 * pi * eps_inf)


def time_domain_line(n, with_exchange=False):
    """Kick the electrons, propagate, and read the dipole frequency."""
    dt, steps = 0.1, 20000
    ground = phi[0]**2
    free_step = (phi.T * np.exp(-1j * (levels - levels[0]) * dt)) @ phi * h
    hartree = coupling(n) * sheet_kernel
    vx_ground = exchange_potential(n * ground)
    psi = phi[0] * np.exp(1e-3j * (z - width / 2))
    dipole = np.empty(steps)
    for i in range(steps):
        psi = free_step @ psi
        rho = psi.real**2 + psi.imag**2
        dipole[i] = h * np.dot(z - width / 2, rho)
        induced = hartree @ (rho - ground)
        if with_exchange:
            induced = induced + exchange_potential(n * rho) - vx_ground
        psi = psi * np.exp(-1j * dt * induced)
    signal = (dipole - dipole.mean()) * np.hanning(steps)
    t = dt * np.arange(steps)
    bin_width = 2 * pi / (steps * dt)
    guess = bin_width * np.argmax(np.abs(np.fft.rfft(signal)))
    best = minimize_scalar(
        lambda w: -abs(np.dot(signal, np.exp(1j * w * t))),
        bounds=(guess - bin_width, guess + bin_width),
        method="bounded", options={"xatol": 1e-10})
    return best.x


def finite_difference_pair(potential, step):
    """Spacing of the two lowest states and their Coulomb length S."""
    t = kin / step**2
    energy, vec = eigh_tridiagonal(
        2 * t + potential, -t * np.ones(len(potential) - 1),
        select="i", select_range=(0, 1))
    cumulative = np.cumsum(vec[:, 0] * vec[:, 1])
    return energy[1] - energy[0], step * np.sum(cumulative**2)


def states_in_potential(potential):
    """Levels and wavefunctions of the infinite well plus a potential."""
    energy, vec = np.linalg.eigh(
        np.diag(levels) + h * (phi * potential) @ phi.T)
    return energy, vec.T @ phi


# Bare spacing and Coulomb length from direct diagonalization
fd_spacing, fd_S = finite_difference_pair(np.zeros(1999), width / 2000)
assert abs(fd_spacing - E21) < 1e-5 * E21
assert abs(fd_S - S) < 1e-4 * S
assert fermi < E21

# Main result, against real-time propagation
C = coupling(density)
line2 = two_subband_line(E21, C * S)
line_full = full_rpa_line(density, 20)
line_time = time_domain_line(density)
assert abs(line_time - line_full) < 5e-6    # grid error is about 1e-6 eV
assert abs(line2 - line_full) < 1e-5

# Mathematical stress test where the other transitions matter
dense = 20 * density
dense2 = two_subband_line(E21, coupling(dense) * S)
dense_full = full_rpa_line(dense, 20)
dense_time = time_domain_line(dense)
assert abs(dense_time - dense_full) < 5e-5  # grid and time-step error
assert abs(dense_time - dense2) > 2e-4

# Static Hartree bending, symmetric remote donors
C_static = coupling(density, eps_static)
hartree_first = -5 * C_static * width / (16 * pi**2)
rho = phi[0]**2
for _ in range(40):
    energy_h, states_h = states_in_potential(C_static * sheet_kernel @ rho)
    rho = 0.5 * rho + 0.5 * states_h[0]**2
spacing_h = energy_h[1] - energy_h[0]
assert abs(spacing_h - E21 - hartree_first) < 2e-4
pair_h = states_h[0] * states_h[1]
S_h = h * pair_h @ sheet_kernel @ pair_h
line_h = two_subband_line(spacing_h, C * S_h)

# Local-density exchange: static level shift and dynamic kernel
vx = exchange_potential(density * phi[0]**2)
exchange_static = h * np.sum((phi[1]**2 - phi[0]**2) * vx)
energy_x, _ = states_in_potential(vx)
assert abs(energy_x[1] - energy_x[0] - E21 - exchange_static) < 1e-4
exchange_kernel = h * np.sum(phi[1]**2 * vx) / 3
line_x = two_subband_line(E21, C * S + exchange_kernel)
line_x_time = time_domain_line(density, with_exchange=True)
assert abs(line_x_time - line_x) < 3e-5     # other transitions left out


# Finite barrier, same mass everywhere, in a 40 nm box
def finite_well(step):
    x = -20 + step * (np.arange(int(round(40 / step))) + 0.5)
    return finite_difference_pair(
        np.where(np.abs(x) < width / 2, 0.0, barrier), step)


spacing_f, S_f = finite_well(0.01)
spacing_c, S_c = finite_well(0.02)
shift_f = two_subband_line(spacing_f, C * S_f) - spacing_f
shift_c = two_subband_line(spacing_c, C * S_c) - spacing_c
u0 = np.sqrt(barrier / kin) * width / 2
u_even = brentq(lambda u: u * np.sin(u) - np.sqrt(u0**2 - u**2) * np.cos(u),
                1e-6, pi / 2)
u_odd = brentq(lambda u: u * np.cos(u) + np.sqrt(u0**2 - u**2) * np.sin(u),
               pi / 2, pi)
matching = kin * (2 / width)**2 * (u_odd**2 - u_even**2)
assert abs(matching - spacing_f) < 2e-5


# Nonparabolic band: E(1 + a E) = hbar^2 k^2 / 2m
def band(parabolic):
    return (np.sqrt(1 + 4 * nonparab * parabolic) - 1) / (2 * nonparab)


spacing_np = band(4 * E1) - band(E1)
spread_np = band(4 * E1 + fermi) - band(E1 + fermi) - spacing_np

# Thermal filling of the subbands
kT = sc.k * temperature / sc.e
dos = 1 / (2 * pi * kin)


def filling(mu):
    return dos * kT * np.log1p(np.exp((mu - levels[:5]) / kT))


mu = brentq(lambda m: filling(m).sum() - density, -0.5, 0.5)
fraction2 = filling(mu)[1] / density

# Lattice contribution to the background constant at the line
eps_line = eps_inf + (eps_static - eps_inf) / (1 - (line2 / phonon_to)**2)
shift_lattice = two_subband_line(E21, coupling(density, eps_line) * S) - E21
shift_static = two_subband_line(E21, C_static * S) - E21


def show(label, value, unit="meV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def wavelength(energy):
    return sc.h * sc.c / (energy * sc.e) * 1e6


show("well width", width, "nm", 1)
print(f"sheet density: {density * 1e14:.1e} cm^-2")
show("effective mass", mass, "electron masses")
show("background constant used", eps_inf, "", 1)
show("static dielectric constant", eps_static, "", 1)
show("TO phonon energy", phonon_to * 1e3, digits=0)
show("lowest level E1", E1 * 1e3)
show("second level E2", 4 * E1 * 1e3)
show("Fermi energy above E1", fermi * 1e3)
show("bare spacing E21", E21 * 1e3)
show("bare wavelength", wavelength(E21), "um")
show("e^2/eps0", e2_eps0, "eV nm")
show("C = e^2 n/(eps0 eps)", C * 1e3, "meV/nm")
show("Coulomb length S", S, "nm", 4)
show("S from finite differences", fd_S, "nm", 4)
show("first-order shift C*S", C * S * 1e3)
show("ratio 2*C*S/E21", 2 * C * S / E21, "", 4)
show("RPA line, two subbands", line2 * 1e3)
show("RPA line wavelength", wavelength(line2), "um")
show("depolarization shift", (line2 - E21) * 1e3)
show("shift relative to E21", (line2 / E21 - 1) * 100, "percent", 2)
show("RPA line, 20 subbands", line_full * 1e3, digits=4)
show("20 subbands minus two", (line_full - line2) * 1e6, "ueV")
change = (line_full - full_rpa_line(density, 10)) * 1e6
print(f"change from 10 to 20 subbands: {change:.1e} ueV")
show("line from time propagation", line_time * 1e3, digits=4)
print(f"stress-test density: {dense * 1e14:.1e} cm^-2")
show("stress test, two subbands", dense2 * 1e3)
show("stress test, 20 subbands", dense_full * 1e3)
show("stress test, propagation", dense_time * 1e3)
show("Hartree spacing change, first order", hartree_first * 1e3)
show("Hartree spacing change, self-consistent", (spacing_h - E21) * 1e3)
show("RPA line on Hartree subbands", line_h * 1e3)
show("depolarization shift on Hartree subbands", (line_h - spacing_h) * 1e3)
show("static exchange change of spacing", exchange_static * 1e3)
show("exchange kernel energy", exchange_kernel * 1e3)
show("line with exchange kernel", line_x * 1e3)
show("same line from propagation", line_x_time * 1e3)
show("shift with exchange kernel, without static exchange", (line_x - E21) * 1e3)
show("finite barrier height", barrier * 1e3, digits=0)
show("finite-barrier spacing", spacing_f * 1e3)
show("finite-barrier Coulomb length", S_f, "nm", 4)
show("finite-barrier depolarization shift", shift_f * 1e3)
show("its change on halving the grid step", (shift_f - shift_c) * 1e6, "ueV")
show("nonparabolicity", nonparab, "1/eV", 1)
show("nonparabolic spacing", spacing_np * 1e3)
show("nonparabolic change of spacing", (spacing_np - E21) * 1e3)
show("spacing at Fermi edge minus at k=0", spread_np * 1e3)
show("temperature", temperature, "K", 0)
show("share in subband 2, infinite well", fraction2 * 100, "percent", 2)
show("background constant at the line", eps_line, "", 2)
show("shift with that constant", shift_lattice * 1e3)
show("shift with static constant", shift_static * 1e3)
print("done: every assertion held")
```

It prints:

```
well width: 10.0 nm
sheet density: 1.0e+12 cm^-2
effective mass: 0.067 electron masses
background constant used: 10.9
static dielectric constant: 12.9
TO phonon energy: 33 meV
lowest level E1: 56.124 meV
second level E2: 224.496 meV
Fermi energy above E1: 35.730 meV
bare spacing E21: 168.372 meV
bare wavelength: 7.364 um
e^2/eps0: 18.095 eV nm
C = e^2 n/(eps0 eps): 16.601 meV/nm
Coulomb length S: 0.5629 nm
S from finite differences: 0.5629 nm
first-order shift C*S: 9.345 meV
ratio 2*C*S/E21: 0.1110
RPA line, two subbands: 177.471 meV
RPA line wavelength: 6.986 um
depolarization shift: 9.099 meV
shift relative to E21: 5.40 percent
RPA line, 20 subbands: 177.4685 meV
20 subbands minus two: -2.053 ueV
change from 10 to 20 subbands: 0.0e+00 ueV
line from time propagation: 177.4692 meV
stress-test density: 2.0e+13 cm^-2
stress test, two subbands: 302.132 meV
stress test, 20 subbands: 301.636 meV
stress test, propagation: 301.651 meV
Hartree spacing change, first order: -4.441 meV
Hartree spacing change, self-consistent: -4.390 meV
RPA line on Hartree subbands: 173.220 meV
depolarization shift on Hartree subbands: 9.238 meV
static exchange change of spacing: 2.087 meV
exchange kernel energy: -4.175 meV
line with exchange kernel: 173.465 meV
same line from propagation: 173.465 meV
shift with exchange kernel, without static exchange: 5.093 meV
finite barrier height: 250 meV
finite-barrier spacing: 93.123 meV
finite-barrier Coulomb length: 0.7396 nm
finite-barrier depolarization shift: 11.560 meV
its change on halving the grid step: -0.050 ueV
nonparabolicity: 0.6 1/eV
nonparabolic spacing: 146.048 meV
nonparabolic change of spacing: -22.324 meV
spacing at Fermi edge minus at k=0: -4.519 meV
temperature: 300 K
share in subband 2, infinite well: 0.32 percent
background constant at the line: 10.83
shift with that constant: 9.157 meV
shift with static constant: 7.719 meV
done: every assertion held
```
